**Diffusion-to-drift ratio for biased nearest-neighbour hopping**

The program tests $D/v=(a/2)\coth(qaE/2kT)$, where $D$ is the diffusion coefficient, $v$ the drift velocity, $a$ the site spacing, $q$ the ion charge, $E$ the field and $T$ the temperature. It propagates the master equation and asserts that the mean and variance obey this law at several fields, for equal and unequal sharing of the field energy between the two barriers. It also asserts the low-field and high-field limits, and the Einstein relation for the differential mobility with equal sharing. Further assertions cover barriers found numerically on a tilted cosine, continuous motion with deep wells and with none, clocked hops, alternating traps and the field direction. For a rough model of oxygen vacancies in CeO₂ at 300 K and 2 MV/cm, the output gives $D/v=0.139$ nm, against 0.065 nm from the Einstein relation. If the sites in every second plane across the field are 0.1 eV deeper, the ratio rises to 0.26 nm.

## Check in Python

```python
# RESULT UNDER TEST: for Poisson nearest-neighbour hopping with spacing a,
#   D / v = (a/2) coth(x),   x = q a E / (2 k T),
# v = growth rate of mean position, D = half the growth rate of the variance,
# q = ion charge, E = field, T = temperature. Only the ratio
# forward rate / backward rate = exp(2x) is needed.
# Working units: nm, eV, V/nm, s. Example: oxygen vacancy in CeO2 (rough inputs).
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, solve
from scipy.optimize import brentq, minimize_scalar


def coth(y):
    return 1.0 / np.tanh(y)


def walk_moments(forward, backward):
    """v and D (spacing = 1) from the propagated master equation."""
    half = 80
    sites = np.arange(-half, half + 1)
    size = len(sites)
    time = 20.0 / (forward + backward)
    generator = (forward * np.eye(size, k=-1) + backward * np.eye(size, k=1)
                 - (forward + backward) * np.eye(size))
    prob = expm(generator * time)[:, half]
    assert abs(prob.sum() - 1) < 1e-10
    mean = prob @ sites
    variance = prob @ (sites - mean) ** 2
    return mean / time, variance / (2 * time)


def split_rates(y, share):
    """Rates when a fraction 'share' of the field energy aids the forward hop."""
    return np.exp(2 * share * y), np.exp(-2 * (1 - share) * y)


def long_time_moments(L0, L1, L2, left, row):
    """v and D from the top eigenvalue s*v + s^2*D of L0 + s*L1 + s^2*L2."""
    matrix = L0.copy()
    matrix[row] = left
    rhs = np.zeros(len(L0), dtype=L0.dtype)
    rhs[row] = 1
    p0 = solve(matrix, rhs)
    drift = left @ (L1 @ p0)
    rhs = drift * p0 - L1 @ p0
    rhs[row] = 0
    p1 = solve(matrix, rhs)
    diffusion = left @ (L2 @ p0 + L1 @ p1)
    return np.real(drift), np.real(diffusion)


def continuous_ratio(barrier, y, modes=40):
    """D/v for overdamped motion in a tilted cosine; kT = spacing = 1."""
    n = np.arange(-modes, modes + 1)
    size = len(n)
    one = np.eye(size, dtype=complex)
    grad = np.diag(2j * np.pi * n)
    slope = (np.pi * barrier / 2j * (np.eye(size, k=-1) - np.eye(size, k=1))
             - 2 * y * one)
    left = one[modes].copy()
    drift, diffusion = long_time_moments(
        grad @ (slope + grad), -(slope + 2 * grad), one, left, modes)
    return diffusion / drift


# ---- the law from the master equation, for several fields and barrier splits
for share in (0.5, 0.3):
    for y in (0.05, 0.5, 2.0, 4.0):
        v_num, D_num = walk_moments(*split_rates(y, share))
        assert abs(D_num / v_num / (0.5 * coth(y)) - 1) < 1e-7

# ---- low-field correction x^2/3 and high-field limit of half a spacing
v_num, D_num = walk_moments(*split_rates(0.1, 0.5))
low_coefficient = (2 * 0.1 * D_num / v_num - 1) / 0.1 ** 2
assert abs(low_coefficient - 1 / 3) < 1e-3   # next series term is -0.01/45
v_num, D_num = walk_moments(*split_rates(4.0, 0.5))
assert abs(D_num / v_num - 0.5) < 1e-3       # remainder is exp(-8)


# ---- Einstein relation with the differential mobility
def differential_einstein(y, share, step=1e-3):
    up = walk_moments(*split_rates(y + step, share))[0]
    down = walk_moments(*split_rates(y - step, share))[0]
    diffusion = walk_moments(*split_rates(y, share))[1]
    return 2 * diffusion / ((up - down) / (2 * step))


diff_symmetric = differential_einstein(1.5, 0.5)
diff_unequal = differential_einstein(1.5, 0.3)
assert abs(diff_symmetric - 1) < 1e-5
assert abs(diff_unequal - 1) > 0.1

# ---- overdamped motion: the law if the forward barrier left by the field is
# large compared with kT, Einstein if there is no barrier
deep_ratio = continuous_ratio(12.0, 2.0)
free_ratio = continuous_ratio(0.0, 2.0)
assert abs(deep_ratio / (0.5 * coth(2.0)) - 1) < 1e-3
assert abs(free_ratio - 1 / 4.0) < 1e-10

# ---- worked example: inputs (rough typical values)
a = 0.27             # nm, oxygen-oxygen spacing along a cube axis
charge = 2           # vacancy charge in units of e
barrier = 0.5        # eV
T = 300.0            # K
field_MV = 2.0       # MV/cm
film = 10.0          # nm
permittivity = 25.0  # relative
density = 1e18       # cm^-3, dilute vacancies
dense = 1e21         # cm^-3, filament-like
trap = 0.1           # eV, extra depth of every second well
hot = 600.0          # K, heated device
breakdown = 4.0      # MV/cm, rough
oxygen_mass = 15.999 * const.atomic_mass

kB = const.k / const.e
kT = kB * T
E = 0.1 * field_MV   # V/nm
x = charge * a * E / (2 * kT)
attempt = np.sqrt(2 * barrier * const.e / oxygen_mass) / (2 * a * 1e-9)
rate0 = attempt * np.exp(-barrier / kT)
forward, backward = rate0 * np.exp(x), rate0 * np.exp(-x)
v_unit, D_unit = walk_moments(forward, backward)
v, D = a * v_unit, a ** 2 * D_unit
ratio = 0.5 * a * coth(x)
einstein = kT / (charge * E)
assert abs(D / v / ratio - 1) < 1e-7
x10 = brentq(lambda y: y * coth(y) - 1.1, 0.1, 2.0)
field10 = 10 * 2 * kT * x10 / (charge * a)
crossing = film / v
spread = np.sqrt(2 * D * crossing)
spread_einstein = np.sqrt(2 * einstein * film)


# ---- barriers found on the tilted cosine potential
def energy(z):
    return barrier / 2 * (1 - np.cos(2 * np.pi * z / a)) - charge * E * z


def extremum(low, high, sign):
    found = minimize_scalar(lambda z: sign * energy(z), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-9})
    return energy(found.x)


well = extremum(-a / 4, a / 4, 1)
barrier_f = extremum(a / 4, 3 * a / 4, -1) - well
barrier_b = extremum(-3 * a / 4, -a / 4, -1) - well
tilt = charge * E * a / (np.pi * barrier)
mean_barrier = (barrier_f + barrier_b) / 2
assert abs(barrier_b - barrier_f - charge * a * E) < 1e-9
assert abs(mean_barrier - barrier * (np.sqrt(1 - tilt ** 2)
                                     + tilt * np.arcsin(tilt))) < 1e-9
v_num, D_num = walk_moments(attempt * np.exp(-barrier_f / kT),
                            attempt * np.exp(-barrier_b / kT))
assert abs(a * D_num / v_num / ratio - 1) < 1e-6
curvature_factor = np.exp(-(mean_barrier - barrier) / kT)

# ---- attempt frequency against the numerical curvature of the untilted well
dz = 1e-4 * a
curv = barrier * (1 - np.cos(2 * np.pi * dz / a)) / dz ** 2   # eV/nm^2
freq_num = np.sqrt(curv * const.e * 1e18 / oxygen_mass) / (2 * np.pi)
assert abs(freq_num / attempt - 1) < 1e-5


# ---- hop statistics: F = variance / mean of the number of hops
def fano_law(F):
    return 0.5 * a * (coth(x) + (F - 1) * np.tanh(x))


p_forward = np.exp(x) / (2 * np.cosh(x))
steps = 40
dist = np.array([1.0])
for _ in range(steps):
    dist = np.convolve(dist, [1 - p_forward, 0.0, p_forward])
position = np.arange(-steps, steps + 1)
mean = dist @ position
clocked = a * (dist @ (position - mean) ** 2) / (2 * mean)
assert abs(clocked / fano_law(0.0) - 1) < 1e-9


def alternating_ratio(slow, y):
    """D/v when every second well is left 'slow' times as fast."""
    total, net = 2 * np.cosh(y), 2 * np.sinh(y)
    L0 = total * np.array([[-1.0, slow], [1.0, -slow]])
    L1 = a * net * np.array([[0.0, slow], [1.0, 0.0]])
    L2 = a ** 2 / 2 * total * np.array([[0.0, slow], [1.0, 0.0]])
    drift, diffusion = long_time_moments(L0, L1, L2, np.ones(2), 0)
    return diffusion / drift


slow = np.exp(-trap / kT)
fano = 2 * (1 + slow ** 2) / (1 + slow) ** 2
trapped = alternating_ratio(slow, x)
assert abs(trapped / fano_law(fano) - 1) < 1e-9
assert abs(alternating_ratio(1.0, x) / ratio - 1) < 1e-9
assert abs(alternating_ratio(slow, 1e-3) / (a / 2e-3) - 1) < 1e-5

# ---- field direction: explicit sum over the six hops of the cubic sublattice
hops = np.vstack([np.eye(3), -np.eye(3)])


def cubic_ratio(direction):
    along = hops @ (np.array(direction) / np.linalg.norm(direction))
    rates = np.exp(x * along)
    return a * (rates @ along ** 2) / (2 * (rates @ along))


diagonal = cubic_ratio([1.0, 1.0, 1.0])
projected = a / np.sqrt(3)
assert abs(cubic_ratio([1.0, 0.0, 0.0]) / ratio - 1) < 1e-12
assert abs(diagonal / (projected / 2 * coth(x / np.sqrt(3))) - 1) < 1e-12

# ---- sizes of the other neglected effects
wigner = (const.h * attempt / (const.k * T)) ** 2 / 24
x_hot = x * T / hot
ratio_hot = 0.5 * a * coth(x_hot)


def neighbour_field(n_cm3):
    distance = (n_cm3 * 1e6) ** (-1 / 3)
    return 1e-8 * charge * const.e / (
        4 * np.pi * const.epsilon_0 * permittivity * distance ** 2)


space_charge = 1e-8 * charge * const.e * density * 1e6 * film * 1e-9 / (
    const.epsilon_0 * permittivity)

print(f"Spacing a: {a:.2f} nm; charge: {charge} e")
print(f"Barrier: {barrier:.2f} eV; temperature: {T:.0f} K")
print(f"Field: {field_MV:.1f} MV/cm; film: {film:.0f} nm")
print(f"Voltage across film: {E * film:.2f} V")
print(f"kT: {kT:.5f} eV")
print(f"Energy per hop qaE: {charge * a * E:.4f} eV")
print(f"x = qaE/2kT: {x:.4f}; coth x: {coth(x):.4f}")
print(f"Attempt frequency: {attempt:.3e} 1/s")
print(f"Zero-field rate, one direction: {rate0:.3e} 1/s")
print(f"Forward rate: {forward:.3e} 1/s")
print(f"Backward rate: {backward:.3e} 1/s")
print(f"Forward/backward ratio: {forward / backward:.2f}")
print(f"Drift velocity v: {v * 1e-7:.3e} cm/s")
print(f"Diffusion coefficient D: {D * 1e-14:.3e} cm2/s")
print(f"D/v from master equation: {D / v:.5f} nm")
print(f"D/v from coth law: {ratio:.5f} nm")
print(f"Einstein estimate kT/qE: {einstein:.5f} nm")
print(f"Coth law / Einstein: {ratio / einstein:.3f}")
print(f"High-field limit a/2: {a / 2:.3f} nm")
print(f"10 % Einstein error at x: {x10:.4f}")
print(f"10 % Einstein error at field: {field10:.3f} MV/cm")
print(f"Time for mean to move one film: {crossing:.3e} s")
print(f"Packet spread (std dev): {spread:.3f} nm")
print(f"Spread from Einstein estimate: {spread_einstein:.3f} nm")
print("Field (MV/cm), x, D/v (nm), kT/qE (nm):")
for f_MV in (0.1, 0.5, 1.0, 3.0):
    y = x * f_MV / field_MV
    v_row, D_row = walk_moments(*split_rates(y, 0.5))
    print(f"  {f_MV:.1f}  {y:.4f}  {a * D_row / v_row:.4f}  "
          f"{a / (2 * y):.4f}")
print(f"Low-field coefficient of x^2: {low_coefficient:.4f}")
print(f"qD/(kT dv/dE), x=1.5, equal split: {diff_symmetric:.4f}")
print(f"Same, 0.3/0.7 split: {diff_unequal:.4f}")
print(f"Continuous motion, x=2, 12 kT barrier, D/(va): {deep_ratio:.5f}")
print(f"Coth law, x=2, D/(va): {0.5 * coth(2.0):.5f}")
print(f"Continuous motion, x=2, no barrier, D/(va): {free_ratio:.5f}")
print(f"Clocked hops (F=0), D/v: {clocked:.5f} nm")
print(f"Alternate traps {trap:.1f} eV: F = {fano:.3f}")
print(f"Alternate traps, D/v: {trapped:.4f} nm")
print(f"Field along [111], D/v: {diagonal:.4f} nm")
print(f"Heated to {hot:.0f} K: x = {x_hot:.4f}, D/v = {ratio_hot:.4f} nm")
print(f"Mean barrier rise: {1e3 * (mean_barrier - barrier):.3f} meV")
print(f"Factor on both rates from it: {curvature_factor:.4f}")
print(f"Wigner tunnelling gain in rates: {100 * wigner:.2f} %")
print(f"Relative permittivity (rough): {permittivity:.0f}")
print(f"Neighbour field at {density:.0e} cm^-3: "
      f"{neighbour_field(density):.4f} MV/cm")
print(f"Neighbour field at {dense:.0e} cm^-3: "
      f"{neighbour_field(dense):.3f} MV/cm")
print(f"Bare space-charge field change, {density:.0e} cm^-3: "
      f"{space_charge:.3f} MV/cm")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Field / breakdown field: {field_MV / breakdown:.2f}")
print("OK")
```

Printed output:

```
Spacing a: 0.27 nm; charge: 2 e
Barrier: 0.50 eV; temperature: 300 K
Field: 2.0 MV/cm; film: 10 nm
Voltage across film: 2.00 V
kT: 0.02585 eV
Energy per hop qaE: 0.1080 eV
x = qaE/2kT: 2.0888; coth x: 1.0311
Attempt frequency: 4.548e+12 1/s
Zero-field rate, one direction: 1.812e+04 1/s
Forward rate: 1.463e+05 1/s
Backward rate: 2.244e+03 1/s
Forward/backward ratio: 65.21
Drift velocity v: 3.890e-03 cm/s
Diffusion coefficient D: 5.415e-11 cm2/s
D/v from master equation: 0.13920 nm
D/v from coth law: 0.13920 nm
Einstein estimate kT/qE: 0.06463 nm
Coth law / Einstein: 2.154
High-field limit a/2: 0.135 nm
10 % Einstein error at x: 0.5532
10 % Einstein error at field: 0.530 MV/cm
Time for mean to move one film: 2.571e-04 s
Packet spread (std dev): 1.669 nm
Spread from Einstein estimate: 1.137 nm
Field (MV/cm), x, D/v (nm), kT/qE (nm):
  0.1  0.1044  1.2973  1.2926
  0.5  0.5222  0.2816  0.2585
  1.0  1.0444  0.1732  0.1293
  3.0  3.1332  0.1355  0.0431
Low-field coefficient of x^2: 0.3331
qD/(kT dv/dE), x=1.5, equal split: 1.0000
Same, 0.3/0.7 split: 1.5675
Continuous motion, x=2, 12 kT barrier, D/(va): 0.51861
Coth law, x=2, D/(va): 0.51866
Continuous motion, x=2, no barrier, D/(va): 0.25000
Clocked hops (F=0), D/v: 0.00828 nm
Alternate traps 0.1 eV: F = 1.920
Alternate traps, D/v: 0.2596 nm
Field along [111], D/v: 0.0933 nm
Heated to 600 K: x = 1.0444, D/v = 0.1732 nm
Mean barrier rise: 1.182 meV
Factor on both rates from it: 0.9553
Wigner tunnelling gain in rates: 2.21 %
Relative permittivity (rough): 25
Neighbour field at 1e+18 cm^-3: 0.0115 MV/cm
Neighbour field at 1e+21 cm^-3: 1.152 MV/cm
Bare space-charge field change, 1e+18 cm^-3: 0.145 MV/cm
Rough breakdown field: 4.0 MV/cm
Field / breakdown field: 0.50
OK
```
